# Line heater on a thick anisotropic dielectric: conductivity from the logarithmic slope: a numerical check

```python
"""
Result under test: a narrow line heater on a thick anisotropic dielectric has
    d Re(dT) / d ln f = -p / (2 pi sqrt(kx kz)).
kx, kz : in-plane (across the line) and cross-plane conductivity, W/(m K)
C      : heat capacity per volume, J/(m^3 K);  b : heater half-width, m
p      : amplitude of heating per length, W/m;  f : current frequency, Hz
Heating oscillates at Omega = 4 pi f, with time factor exp(+i Omega t).
dT is the complex temperature amplitude averaged over the heater width.
The independent road is a finite-volume solution in unstretched coordinates.
"""
import numpy as np
from scipy.integrate import quad, trapezoid
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import kv
from scipy.constants import micro, milli, pi

# Rough typical values for a thick aromatic polyimide dielectric
kx, kz, C = 0.80, 0.20, 1.6e6
b, film, length, p = 0.5 * micro, 30 * micro, 2 * milli, 0.5
f_low, f_high = 100.0, 1000.0
# Rough values for the neglected effects
k_air, C_air = 0.026, 1.2e3
metal_thickness, C_metal, k_metal = 0.1 * micro, 2.5e6, 200.0
R_interface = 3e-8          # m^2 K/W
k_temperature_coeff = 1e-3  # relative change of conductivity per K
kg = np.sqrt(kx * kz)
gamma = np.euler_gamma
far = 1500 * micro


def graded(first, end, ratio=1.1):
    """Cell sizes that grow geometrically and add up to end."""
    n = int(np.ceil(np.log(1 + end * (ratio - 1) / first) / np.log(ratio)))
    h = first * ratio ** np.arange(n)
    return h * end / h.sum()


def stiffness(h, k):
    c = k / h
    return diags([-c, np.r_[c, 0] + np.r_[0, c], -c], [-1, 0, 1])


def lumped(h, weight):
    return 0.5 * (np.r_[h * weight, 0] + np.r_[0, h * weight])


def simulate(f, k_in, k_cross, depth=far, air=False, sheet_capacity=0.0):
    """Finite volumes in the physical x, z plane; T = 0 at the bottom."""
    omega = 4 * pi * f
    h_heater = np.full(20, b / 20)
    hx = np.r_[h_heater, graded(b / 20, far)]
    hz = graded(b / 25, depth)
    one = np.ones(len(hz))
    k_x, k_z, cap = k_in * one, k_cross * one, C * one
    row = 0
    if air:
        h_up = graded(b / 25, far)[::-1]
        row = len(h_up)
        up = np.ones(row)
        hz = np.r_[h_up, hz]
        k_x, k_z = np.r_[k_air * up, k_x], np.r_[k_air * up, k_z]
        cap = np.r_[C_air * up, cap]
    mx = diags(lumped(hx, 1.0))
    matrix = (kron(stiffness(hz, k_z), mx)
              + kron(diags(lumped(hz, k_x)), stiffness(hx, 1.0))
              + 1j * omega * kron(diags(lumped(hz, cap)), mx)).tocsc()
    nx = len(hx) + 1
    matrix = matrix[:-nx, :-nx]
    w = np.zeros(nx)
    w[:21] = lumped(h_heater, 1.0)
    heater = np.zeros(matrix.shape[0])
    heater[row * nx:(row + 1) * nx] = w
    matrix = (matrix + diags(1j * omega * sheet_capacity * heater)).tocsc()
    load = (0.5 * p / b * heater).astype(complex)
    temperature = spsolve(matrix, load, permc_spec="MMD_AT_PLUS_A")
    return heater @ temperature / b


def spectral(f, half_width=b, depth=None, air=False):
    """Fourier integral; depth = None is a half-space, else a heat sink there."""
    omega = 4 * pi * f
    t = np.linspace(np.log(1e-7), np.log(300.0), 60000)
    lam = np.exp(t) / half_width
    s = np.sqrt(lam**2 + 1j * omega * C / kx)
    admittance = kg * s
    if depth is not None:
        e = np.exp(-2 * s * depth * np.sqrt(kx / kz))
        admittance = admittance * (1 + e) / (1 - e)
    if air:
        admittance = admittance + k_air * np.sqrt(
            lam**2 + 1j * omega * C_air / k_air)
    shape = (np.sin(lam * half_width) / (lam * half_width))**2
    return p / pi * trapezoid(shape / admittance * lam, t)


def wave_number(f):
    return np.sqrt(1j * 4 * pi * f * C / kx)


def strip_average(f):
    """Average of the K0 line-source field over the heater width."""
    q = wave_number(f)

    def g(u):
        return 2 * (1 - u) * kv(0, 2 * b * q * u)
    re = quad(lambda u: g(u).real, 0, 1)[0]
    im = quad(lambda u: g(u).imag, 0, 1)[0]
    return p / (pi * kg) * (re + 1j * im)


def log_law(f):
    return p / (pi * kg) * (-0.5 * np.log(4 * pi * f * C * b**2 / kx)
                            + 1.5 - gamma - 0.25j * pi)


def with_capacity(T, f):
    load = 4j * pi * f * C_metal * metal_thickness * 2 * b
    return T / (1 + load * T / p)


def close(a, reference, tolerance):
    return abs(a - reference) <= tolerance * abs(reference)


# Analytic chain: real-space average, Fourier integral and logarithmic law
for f in (f_low, f_high):
    assert close(spectral(f), strip_average(f), 2e-4)
    # the first omitted term is of order (|q| b)^2 ln(|q| b)
    assert close(log_law(f), strip_average(f), 3e-3)

# Simulation without coordinate stretching, and with kx and kz exchanged
T_low, T_high = simulate(f_low, kx, kz), simulate(f_high, kx, kz)
S_low, S_high = simulate(f_low, kz, kx), simulate(f_high, kz, kx)
decade = np.log(f_high / f_low)
slope_sim = (T_high - T_low).real / decade
slope_swap = (S_high - S_low).real / decade
slope_law = -p / (2 * pi * kg)
kg_sim = -p / (2 * pi * slope_sim)
kg_swap = -p / (2 * pi * slope_swap)
assert close(T_low, log_law(f_low), 0.01)
assert close(T_high, log_law(f_high), 0.01)
assert close(slope_sim, slope_law, 0.01)
assert close(slope_swap, slope_law, 0.01)
shift_sim = (T_low - S_low).real
shift_law = p / (2 * pi * kg) * np.log(kx / kz)
assert close(shift_sim, shift_law, 0.03)
kg_phase = -p / (4 * T_low.imag)
assert close(kg_phase, kg, 0.01)


def in_plane_from_level(T, f, k_mean):
    exponent = 2 * (T.real * pi * k_mean / p - 1.5 + gamma)
    return 4 * pi * f * C * b**2 * np.exp(exponent)


kx_sim = in_plane_from_level(T_low, f_low, kg_sim)
kz_sim = kg_sim**2 / kx_sim
# the level enters an exponential, which magnifies grid errors about tenfold
assert close(kx_sim, kx, 0.08) and close(kz_sim, kz, 0.08)
# Uniform flux is assumed here. Metal this conductive is nearly isothermal
# across the line, so flux crowds at the edges and the rise is about 0.023 K.
contact_rise = p * R_interface / (2 * b)
kx_contact = in_plane_from_level(T_low + contact_rise, f_low, kg_sim)

# Layer formulas against the simulation
thin = 5 * micro
assert close(simulate(f_low, kx, kz, depth=thin),
             spectral(f_low, depth=thin), 0.01)
assert close(simulate(f_low, kx, kz, air=True),
             spectral(f_low, air=True), 0.01)
T_cap = simulate(f_high, kx, kz, sheet_capacity=C_metal * metal_thickness)
assert close(T_cap - T_high, with_capacity(T_high, f_high) - T_high, 0.05)

# End loss of a finite line (equal in-plane conductivities): explicit sum
qL = wave_number(np.sqrt(f_low * f_high)) * length
du = 0.25
u = (np.arange(int(1000 * abs(qL) / du)) + 0.5) * du
end_sum = np.sum(np.sinc(u / (2 * pi))**2
                 * (-0.5) * np.log(1 + u**2 / qL**2)) * du / pi
assert close(end_sum, -1 / qL, 0.02)  # the sum is cut at 1000 |q|

# Conductivity that a straight-line fit would report for each neglected effect
freqs = np.geomspace(f_low, f_high, 9)


def apparent(model):
    values = [model(f).real for f in freqs]
    return -p / (2 * pi * np.polyfit(np.log(freqs), values, 1)[0])


k_width = apparent(spectral)
k_film = apparent(lambda f: spectral(f, depth=film))
k_with_air = apparent(lambda f: spectral(f, air=True))
k_cap = apparent(lambda f: with_capacity(spectral(f), f))
k_ends = apparent(lambda f: spectral(f)
                  - p / (pi * kg * wave_number(f) * length))
k_thin = apparent(lambda f: spectral(f, depth=thin))
wide = 10 * micro
k_wide = apparent(lambda f: spectral(f, half_width=wide))
assert close(k_width, kg, 0.01) and close(k_film, kg, 0.01)
assert close(k_with_air, kg + k_air, 0.01)
assert abs(k_thin / kg - 1) > 0.1 and abs(k_wide / kg - 1) > 0.05
steady_rise = spectral(0.0, depth=film).real
healing = np.sqrt(k_metal * 2 * b * metal_thickness * abs(T_low) / p)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


cond = "W/(m K)"
show("In-plane conductivity kx", kx, cond)
show("Cross-plane conductivity kz", kz, cond)
show("Heat capacity C", C / 1e6, "MJ/(m^3 K)")
show("Heater width 2b", 2 * b / micro, "um")
show("Heater length", length / milli, "mm")
show("Film thickness", film / micro, "um")
show("Heating amplitude p", p, "W/m")
for f in (f_low, f_high):
    om = 4 * pi * f
    print(f"-- current frequency {f:.0f} Hz")
    show("In-plane penetration length", np.sqrt(kx / C / om) / micro, "um", 3)
    show("Cross-plane penetration length",
         np.sqrt(kz / C / om) / micro, "um", 3)
    show("|q| b", abs(wave_number(f)) * b, "", 3)
    show("In-phase dT, logarithmic law", log_law(f).real, "K")
    show("In-phase dT, simulation", (T_low if f == f_low else T_high).real, "K")
print("-- slope and conductivities")
show("Geometric mean", kg, cond)
show("Arithmetic mean", (kx + kz) / 2, cond)
show("Slope per unit ln f, law", slope_law, "K")
show("Slope per unit ln f, simulation", slope_sim, "K")
show("Slope per decade, law", slope_law * np.log(10), "K")
show("Mean conductivity from simulated slope", kg_sim, cond)
show("Same with kx and kz exchanged", kg_swap, cond)
show("Level shift on exchange, law", shift_law, "K")
show("Level shift on exchange, simulation", shift_sim, "K")
show("Out-of-phase dT, law", log_law(f_low).imag, "K")
show("Out-of-phase dT at low f, simulation", T_low.imag, "K")
show("Mean conductivity from out-of-phase part", kg_phase, cond)
show("kx from slope and level", kx_sim, cond, 3)
show("kz from slope and level", kz_sim, cond, 3)
print("-- neglected effects: conductivity reported by the slope")
show("Finite heater width only", k_width, cond)
show("Film on heat sink", k_film, cond)
show("Air conductivity (rough)", k_air, cond)
show("Air above the film", k_with_air, cond)
show("Heater heat capacity", k_cap, cond)
show("Heat spreading past line ends", k_ends, cond)
show("Film of only 5 um on heat sink", k_thin, cond, 3)
show("Heater 20 um wide", k_wide, cond, 3)
print("-- neglected effects: other sizes")
show("Metal healing length", healing / micro, "um", 2)
show("Two healing lengths / heater length", 200 * healing / length, "%", 2)
show("Interface resistance (rough)", R_interface, "m^2 K/W", 2)
show("Level rise from interface resistance (uniform flux)",
     contact_rise, "K", 2)
show("kx then inferred from level", kx_contact, cond, 3)
show("Steady temperature rise", steady_rise, "K", 3)
show("Conductivity change at 0.1 %/K (rough)",
     100 * k_temperature_coeff * steady_rise, "%", 2)
print("ALL CHECKS PASSED")
```

It prints:

```
In-plane conductivity kx: 0.8 W/(m K)
Cross-plane conductivity kz: 0.2 W/(m K)
Heat capacity C: 1.6 MJ/(m^3 K)
Heater width 2b: 1 um
Heater length: 2 mm
Film thickness: 30 um
Heating amplitude p: 0.5 W/m
-- current frequency 100 Hz
In-plane penetration length: 19.9 um
Cross-plane penetration length: 9.97 um
|q| b: 0.0251 
In-phase dT, logarithmic law: 1.834 K
In-phase dT, simulation: 1.831 K
-- current frequency 1000 Hz
In-plane penetration length: 6.31 um
Cross-plane penetration length: 3.15 um
|q| b: 0.0793 
In-phase dT, logarithmic law: 1.376 K
In-phase dT, simulation: 1.373 K
-- slope and conductivities
Geometric mean: 0.4 W/(m K)
Arithmetic mean: 0.5 W/(m K)
Slope per unit ln f, law: -0.1989 K
Slope per unit ln f, simulation: -0.1986 K
Slope per decade, law: -0.4581 K
Mean conductivity from simulated slope: 0.4007 W/(m K)
Same with kx and kz exchanged: 0.4015 W/(m K)
Level shift on exchange, law: 0.2758 K
Level shift on exchange, simulation: 0.2744 K
Out-of-phase dT, law: -0.3125 K
Out-of-phase dT at low f, simulation: -0.312 K
Mean conductivity from out-of-phase part: 0.4007 W/(m K)
kx from slope and level: 0.8 W/(m K)
kz from slope and level: 0.201 W/(m K)
-- neglected effects: conductivity reported by the slope
Finite heater width only: 0.4002 W/(m K)
Film on heat sink: 0.4009 W/(m K)
Air conductivity (rough): 0.026 W/(m K)
Air above the film: 0.4262 W/(m K)
Heater heat capacity: 0.3963 W/(m K)
Heat spreading past line ends: 0.4019 W/(m K)
Film of only 5 um on heat sink: 1.1 W/(m K)
Heater 20 um wide: 0.482 W/(m K)
-- neglected effects: other sizes
Metal healing length: 8.6 um
Two healing lengths / heater length: 0.86 %
Interface resistance (rough): 3e-08 m^2 K/W
Level rise from interface resistance (uniform flux): 0.015 K
kx then inferred from level: 0.862 W/(m K)
Steady temperature rise: 2.32 K
Conductivity change at 0.1 %/K (rough): 0.23 %
ALL CHECKS PASSED
```
